# Integrating Current Through Narrow Trap Resonances by Pole Subtraction: verification in Python

```python
"""
Result under test: the current integral of T(E) W(E) through narrow trap levels
equals an analytic pole part plus a smooth remainder done on a coarse grid.
  T(E)  transmission of one channel, W(E) = f_left - f_right (Fermi functions)
  pole  E_p = E_r - i Gamma/2, residue R of T, residue R*W(E_p) of T*W
  2 Re{ R W(E_p) [Log(Emax-E_p) - Log(-E_p)] } is the integrated pole pair.
Energies in eV from the left band edge, lengths in nm, masses in m0.
"""
import numpy as np
from mpmath import mp
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

mp.dps = 40
C2 = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18      # 2 m0/hbar^2 in 1/(eV nm^2)
HBAR = sc.hbar / sc.e                            # eV s
KB = sc.k / sc.e                                 # eV/K
PHI, BIAS, MU, TEMP = 3.1, 0.3, 0.05, 300.0
M_OX, M_CONTACT, CELL, EMAX = 0.4, 0.9, 0.4, 2.0
DEPTHS = (3.8, 3.5)
KT = KB * TEMP


def build_stack(outer, mass=M_OX, parts=1):
    """Barrier of 'outer' cells, well, 3 cells, well, 'outer' cells; tilted."""
    total = 2 * outer + 5
    wells = {outer: DEPTHS[0], outer + 4: DEPTHS[1]}
    layers = []
    for cell in range(total):
        for part in range(parts):
            middle = (cell + (part + 0.5) / parts) / total
            level = PHI - BIAS * middle - wells.get(cell, 0.0)
            layers.append((CELL / parts, level, mass))
    return layers


def boundary_functions(E, stack, lib):
    """X, Y and v_left*v_right; T = 4 v_left v_right/(X^2+Y^2)."""
    a, b, c, d = 1, 0, 0, 1
    for width, level, mass in stack:
        q2 = C2 * mass * (E - level) + 0j
        q = lib.sqrt(q2)
        g = lib.exp(1j * q * width)
        co, si = (g + 1 / g) / 2, (g - 1 / g) / (2j * q)
        up, down = -mass * si, q2 * si / mass
        a, b, c, d = (a * co + b * down, a * up + b * co,
                      c * co + d * down, c * up + d * co)
    v_left = lib.sqrt(C2 * E / M_CONTACT)
    v_right = lib.sqrt(C2 * (E + BIAS) / M_CONTACT)
    return (v_left * a + v_right * d, v_left * v_right * b - c,
            v_left * v_right)


def transmission(E, stack, lib=np):
    X, Y, vv = boundary_functions(E, stack, lib)
    return 4 * vv / (X.real**2 + Y.real**2)


def outgoing(E, stack, lib):
    X, Y, _ = boundary_functions(E, stack, lib)
    return X + 1j * Y


def find_poles(stack):
    """Seeds from sign changes of X, then Newton in extended precision."""
    def x_part(E):
        return float(boundary_functions(E, stack, np)[0].real)
    grid = np.linspace(0.02, EMAX, 100)
    signs = np.sign(boundary_functions(grid, stack, np)[0].real)
    poles, h = [], mp.mpf(10)**-10
    for i in np.nonzero(signs[1:] != signs[:-1])[0]:
        E = mp.mpc(brentq(x_part, grid[i], grid[i + 1], xtol=1e-15))
        for _ in range(6):
            slope = (outgoing(E + h, stack, mp)
                     - outgoing(E - h, stack, mp)) / (2 * h)
            E = E - outgoing(E, stack, mp) / slope
        slope = (outgoing(E + h, stack, mp)
                 - outgoing(E - h, stack, mp)) / (2 * h)
        X, Y, vv = boundary_functions(E, stack, mp)
        residue = 4 * vv / (slope * (X - 1j * Y))
        poles.append(dict(er=float(E.real), gamma=float(-2 * E.imag),
                          res=complex(residue), er_mp=E.real,
                          gamma_mp=-2 * E.imag))
    return poles


def count_zeros(stack):
    """Winding number of the outgoing-wave function round a rectangle."""
    lo, hi, im = 0.02, EMAX, 0.05
    s = np.linspace(0, 1, 800)
    path = np.concatenate([lo + (hi - lo) * s - 1j * im, hi + 1j * im * (2*s-1),
                           hi - (hi - lo) * s + 1j * im, lo - 1j * im * (2*s-1)])
    phase = np.unwrap(np.angle(outgoing(path, stack, np)))
    return (phase[-1] - phase[0]) / (2 * np.pi)


def fermi(E, mu, kT):
    return 1 / (np.exp((E - mu) / kT) + 1)


def window(E, mu, kT):
    return fermi(E, mu, kT) - fermi(E, mu - BIAS, kT)


def pole_method(stack, poles, n, mu=MU, kT=KT, dispersive=True):
    """Analytic pole parts, coarse-grid remainder, raw coarse sum, nodes."""
    t, w = np.polynomial.legendre.leggauss(n)
    half = np.sqrt(EMAX) / 2
    x = half * (t + 1)
    E, weight = x**2, 2 * x * half * w
    raw = transmission(E, stack) * window(E, mu, kT)
    smooth, parts = raw.copy(), []
    for p in poles:
        rho = p['res'] * window(complex(p['er'], -p['gamma'] / 2), mu, kT)
        if not dispersive:
            rho = 1j * rho.imag
        smooth -= 2 * (rho / ((E - p['er']) + 0.5j * p['gamma'])).real
        logs = (np.log(complex(EMAX - p['er'], p['gamma'] / 2))
                - np.log(complex(-p['er'], p['gamma'] / 2)))
        parts.append(2 * (rho * logs).real)
    return np.array(parts), np.sum(weight * smooth), np.sum(weight * raw), E


def reference(stack, poles, mu=MU, kT=KT):
    """Direct quadrature of T*W, mesh graded into each peak; no residues."""
    h = 0.3 * (poles[1]['er'] - poles[0]['er'])
    edges = [0.0]
    for p in poles:
        edges += [p['er'] - h, p['er'] + h]
    edges.append(EMAX)
    total = 0.0
    t, w = np.polynomial.legendre.leggauss(20)
    for lo, hi in zip(edges[0::2], edges[1::2]):
        k = int(np.ceil((hi - lo) / 0.05))
        xs = np.linspace(np.sqrt(lo), np.sqrt(hi), k + 1)
        for x0, x1 in zip(xs[:-1], xs[1:]):
            x = (x0 + x1) / 2 + (x1 - x0) / 2 * t
            total += np.sum(w * (x1 - x0) * x * transmission(x**2, stack)
                            * window(x**2, mu, kT))
    t, w = np.polynomial.legendre.leggauss(12)
    for p in poles:
        scale = p['gamma_mp'] / 2
        top = float(mp.asinh(h / scale))
        us = np.linspace(-top, top, int(np.ceil(top)) + 1)
        for u0, u1 in zip(us[:-1], us[1:]):
            for ti, wi in zip(t, w):
                u = mp.mpf((u0 + u1) / 2 + (u1 - u0) / 2 * ti)
                E = p['er_mp'] + scale * mp.sinh(u)
                value = transmission(E, stack, mp) * scale * mp.cosh(u)
                total += (wi * (u1 - u0) / 2 * float(value.real)
                          * window(float(E), mu, kT))
    return total


# --- transmission against direct integration of the wave equation ---
thin = build_stack(2)
E_test = 0.4
vl = np.sqrt(C2 * E_test / M_CONTACT)
vr = np.sqrt(C2 * (E_test + BIAS) / M_CONTACT)
state = np.array([1.0 + 0j, 1j * vr])
for width, level, mass in reversed(thin):
    sol = solve_ivp(lambda x, y: [mass * y[1], -C2 * (E_test - level) * y[0]],
                    (width, 0.0), state, method='DOP853', rtol=1e-11, atol=1e-11)
    state = sol.y[:, -1]
incoming = (state[0] + state[1] / (1j * vl)) / 2
reflected = (state[0] - state[1] / (1j * vl)) / 2
T_ode = vr / vl / abs(incoming)**2
T_formula = float(transmission(E_test, thin))
assert abs(T_ode / T_formula - 1) < 1e-6
assert abs(abs(reflected / incoming)**2 + T_ode - 1) < 1e-8

# --- the example, and an extremely narrow case ---
stack = build_stack(4)
thick = build_stack(12)
poles, poles_thin, poles_thick = map(find_poles, (stack, thin, thick))
for s, ps in ((stack, poles), (thin, poles_thin), (thick, poles_thick)):
    assert len(ps) == 2 and all(p['gamma'] > 0 for p in ps)
    assert abs(count_zeros(s) - len(ps)) < 0.02
half_heights = []
for p in poles:
    peak = transmission(p['er_mp'], stack, mp).real
    p['peak'] = float(peak)
    for side in (-1, 1):
        E = p['er_mp'] + side * p['gamma_mp'] / 2
        half_heights.append(float(transmission(E, stack, mp).real / peak))
assert max(abs(r - 0.5) for r in half_heights) < 1e-3

ref = reference(stack, poles)
parts, rest, raw, nodes = pole_method(stack, poles, 48)
total = parts.sum() + rest
assert abs(total / ref - 1) < 1e-8
ref_thick = reference(thick, poles_thick)
parts_k, rest_k, raw_k, _ = pole_method(thick, poles_thick, 48)
err_thick = abs((parts_k.sum() + rest_k) / ref_thick - 1)
assert err_thick < 1e-8
assert max(p['gamma'] for p in poles_thick) < np.spacing(poles_thick[0]['er'])

# --- broad levels at the Fermi energy: the dispersive part is needed ---
mu_high = 0.9
ref_thin = reference(thin, poles_thin, mu=mu_high)
errors_thin = []
for flag in (True, False):
    pp, rr, raw_thin, _ = pole_method(thin, poles_thin, 160, mu=mu_high,
                                      dispersive=flag)
    errors_thin.append(abs((pp.sum() + rr) / ref_thin - 1))
raw_error_thin = abs(raw_thin / ref_thin - 1)
assert errors_thin[0] < 1e-6 and errors_thin[1] > 10 * errors_thin[0]

# --- convergence rate set by the nearest Fermi pole ---
z = np.sqrt(MU + 1j * np.pi * KT) / (np.sqrt(EMAX) / 2) - 1
root = np.sqrt(z * z - 1)
ellipse = max(abs(z + root), abs(z - root))
best = pole_method(stack, poles, 96)[1]
ns = np.arange(12, 35)
errs = [abs(pole_method(stack, poles, int(n))[1] / best - 1) for n in ns]
rate = np.exp(-np.polyfit(ns, np.log(errs), 1)[0] / 2)
assert abs(np.log(rate) / np.log(ellipse) - 1) < 0.2

tail = KT * np.exp(-(EMAX - MU) / KT) / total
assert tail < 1e-6

# --- size of what the model leaves out ---
G0 = 2 * sc.e**2 / sc.h
length = sum(layer[0] for layer in stack)
pa, pb = poles
product = pa['res'].imag                         # Gamma_L Gamma_R / Gamma
exit_a = pa['gamma'] / 2 * (1 - np.sqrt(1 - 4 * product / pa['gamma']))
gap = pb['er'] - pa['er']


def entry_factor(lam):
    """Marcus entry into trap A over elastic entry, with barrier attenuation.

    E_A is taken as the level of the relaxed, filled trap; the energy
    dependence of the contact velocity is left out.
    """
    E = np.linspace(0, 2.9, 5801)
    d_left = 4 * CELL
    barrier = PHI - BIAS * d_left / length / 2
    kappa = np.sqrt(C2 * M_OX * (barrier - E))
    kappa_r = np.sqrt(C2 * M_OX * (barrier - pa['er']))
    line = np.exp(-(E - pa['er'] - lam)**2 / (4 * lam * KT))
    line /= np.sqrt(4 * np.pi * lam * KT)
    f = fermi(E, MU, KT) * line * np.exp(-2 * d_left * (kappa - kappa_r))
    return np.sum(f) * (E[1] - E[0]) / fermi(pa['er'], MU, KT)


def hop_factor(lam):
    """Phonon-assisted hop A to B over coherent exit of A to the right.

    Classical Gaussian line shape and perturbative coupling; this
    underestimates the hop when the phonon energies exceed kT, by orders
    of magnitude for strong relaxation.
    """
    both = 2 * lam
    line = np.exp(-(both + gap)**2 / (4 * both * KT))
    return 2 * np.pi * gap**2 / pb['gamma'] * line / np.sqrt(
        4 * np.pi * both * KT)


eps_ox, eps_si = 3.9, 11.7
centre_a = 4.5 * CELL
image = (sc.e / (16 * np.pi * sc.epsilon_0 * eps_ox) * 1e9
         * (eps_si - eps_ox) / (eps_si + eps_ox)
         * (1 / centre_a + 1 / (length - centre_a)))


def total_for(other):
    a, b, _, _ = pole_method(other, find_poles(other), 48)
    return a.sum() + b


stair = total_for(build_stack(4, parts=4)) / total
heavier = total_for(build_stack(4, mass=0.42)) / total
hot_parts, hot_rest, _, _ = pole_method(stack, poles, 48, kT=KB * 358)
hot = hot_parts.sum() + hot_rest
m_t, breakdown = 0.19, 10.0
channels = C2 * m_t * MU / (4 * np.pi) * 100

print(f"barrier {PHI} eV, bias {BIAS} V, Fermi energy {MU} eV, T {TEMP} K")
print(f"masses: oxide {M_OX}, contact {M_CONTACT} m0; cell {CELL} nm")
print(f"well depths {DEPTHS} eV; oxide {length:.1f} nm; Emax {EMAX} eV")
print(f"kT = {KT:.6f} eV; 2m0/hbar^2 = {C2:.4f} 1/(eV nm^2)")
print(f"T at {E_test} eV, thin stack: formula {T_formula:.6e}, ODE {T_ode:.6e}")
for name, p, part in zip("AB", poles, parts):
    print(f"trap {name}: E_r = {p['er']:.6f} eV, Gamma = {p['gamma']:.4e} eV")
    print(f"  lifetime {HBAR / p['gamma']:.3e} s, peak T {p['peak']:.4e}")
    print(f"  residue of T: {p['res'].real:.3e} {p['res'].imag:+.4e} i eV")
    print(f"  window W(E_r) {window(p['er'], MU, KT):.4e}, part {part:.5e} eV")
print(f"half-height ratios {min(half_heights):.6f} to {max(half_heights):.6f}")
print(f"winding number of J, example: {count_zeros(stack):.4f}")
print(f"smooth remainder {rest:.6e} eV, total {total:.8e} eV")
print(f"graded-mesh reference {ref:.8e} eV, rel. diff {abs(total/ref-1):.1e}")
print(f"shares: A {parts[0]/total:.4f}, B {parts[1]/total:.2e}, "
      f"remainder {rest/total:.4f}")
print(f"raw 48-node sum / reference = {raw / ref:.6f}")
for n in (8, 16, 24, 32, 48):
    a, b, _, _ = pole_method(stack, poles, n)
    print(f"n = {n:2d} nodes: relative error {abs((a.sum()+b)/ref-1):.1e}")
print(f"ellipse parameter: predicted {ellipse:.4f}, observed {rate:.4f}")
near = min(np.min(abs(nodes - p['er'])) for p in poles)
print(f"nearest of 48 nodes to a level: {near:.2e} eV")
print(f"uniform points at spacing Gamma_A: {EMAX / pa['gamma']:.2e}")
print(f"discarded tail / total < {tail:.1e}")
current = G0 * total
print(f"current {current:.4e} A = {current * 1e27:.4f} x 1e-27 A")
print(f"time per electron {sc.e/current:.3e} s = "
      f"{sc.e/current/sc.year:.3f} years")
print(f"thick oxide {sum(s[0] for s in thick):.1f} nm: Gamma_A "
      f"{poles_thick[0]['gamma']:.3e}, Gamma_B {poles_thick[1]['gamma']:.3e} eV")
print(f"  float spacing at E_A {np.spacing(poles_thick[0]['er']):.2e} eV")
print(f"  48-node rel. error {err_thick:.1e}, raw/ref {raw_k/ref_thick:.2e}")
print(f"thin oxide {sum(s[0] for s in thin):.1f} nm, Fermi energy {mu_high} eV:")
print(f"  Gamma_A {poles_thin[0]['gamma']:.3e}, "
      f"Gamma_B {poles_thin[1]['gamma']:.3e} eV, 160 nodes")
print(f"  rel. error: full pole {errors_thin[0]:.1e}, Lorentzian only "
      f"{errors_thin[1]:.1e}, raw {raw_error_thin:.1e}")
print(f"at 358 K: current ratio {hot/total:.3f}, "
      f"resonant share {hot_parts.sum()/hot:.4f}")
print(f"exit width of A to the right {exit_a:.3e} eV")
for lam in (0.3, 1.0):
    print(f"relaxation {lam} eV: entry factor {entry_factor(lam):.3e}, "
          f"hop/coherent exit {hop_factor(lam):.3e}")
print(f"image shift of A (undoped contacts, one reflection each) {image:.4f} eV, factor {np.exp(image/KT):.2f}")
print(f"bound on occupation of A: {fermi(pa['er'], MU, KT):.2e}")
print(f"current ratio: 4x finer staircase {stair:.4f}, "
      f"oxide mass 0.42 {heavier:.4f}")
print(f"field {BIAS/length*10:.3f} MV/cm, over rough breakdown "
      f"{breakdown:.0f} MV/cm: {BIAS/length*10/breakdown:.3f}")
print(f"transverse channels per 100 nm^2 and valley (m 0.19): {channels:.2f}")
print("no test failed")
```

It prints:

```
barrier 3.1 eV, bias 0.3 V, Fermi energy 0.05 eV, T 300.0 K
masses: oxide 0.4, contact 0.9 m0; cell 0.4 nm
well depths (3.8, 3.5) eV; oxide 5.2 nm; Emax 2.0 eV
kT = 0.025852 eV; 2m0/hbar^2 = 26.2468 1/(eV nm^2)
T at 0.4 eV, thin stack: formula 2.042019e-12, ODE 2.042019e-12
trap A: E_r = 0.882778 eV, Gamma = 3.2071e-07 eV
  lifetime 2.052e-09 s, peak T 5.8867e-03
  residue of T: 1.970e-15 +4.7198e-10 i eV
  window W(E_r) 1.0231e-14, part 3.03419e-23 eV
trap B: E_r = 1.019799 eV, Gamma = 1.3045e-06 eV
  lifetime 5.046e-10 s, peak T 1.7242e-03
  residue of T: -1.092e-15 +5.6230e-10 i eV
  window W(E_r) 5.1060e-17, part 1.80397e-25 eV
half-height ratios 0.499998 to 0.500002
winding number of J, example: 2.0000
smooth remainder 1.097834e-23 eV, total 4.15006826e-23 eV
graded-mesh reference 4.15006826e-23 eV, rel. diff 1.1e-11
shares: A 0.7311, B 4.35e-03, remainder 0.2645
raw 48-node sum / reference = 0.264539
n =  8 nodes: relative error 4.8e-03
n = 16 nodes: relative error 1.8e-04
n = 24 nodes: relative error 4.9e-06
n = 32 nodes: relative error 5.7e-08
n = 48 nodes: relative error 1.1e-11
ellipse parameter: predicted 1.3005, observed 1.2860
nearest of 48 nodes to a level: 2.68e-02 eV
uniform points at spacing Gamma_A: 6.24e+06
discarded tail / total < 1.1e-12
current 3.2155e-27 A = 3.2155 x 1e-27 A
time per electron 4.983e+07 s = 1.580 years
thick oxide 11.6 nm: Gamma_A 1.539e-20, Gamma_B 9.930e-19 eV
  float spacing at E_A 1.11e-16 eV
  48-node rel. error 1.1e-13, raw/ref 1.37e-18
thin oxide 3.6 nm, Fermi energy 0.9 eV:
  Gamma_A 6.821e-04, Gamma_B 1.405e-03 eV, 160 nodes
  rel. error: full pole 5.4e-12, Lorentzian only 7.5e-04, raw 9.5e-01
at 358 K: current ratio 137.312, resonant share 0.9974
exit width of A to the right 4.727e-10 eV
relaxation 0.3 eV: entry factor 3.942e-01, hop/coherent exit 3.230e+01
relaxation 1.0 eV: entry factor 2.478e-02, hop/coherent exit 2.884e-05
image shift of A (undoped contacts, one reflection each) 0.0392 eV, factor 4.56
bound on occupation of A: 1.02e-14
current ratio: 4x finer staircase 1.0023, oxide mass 0.42 1.3468
field 0.577 MV/cm, over rough breakdown 10 MV/cm: 0.058
transverse channels per 100 nm^2 and valley (m 0.19): 1.98
no test failed
```
